# Two-Frequency Capacitance Correction for Parallel Leakage and Series Resistance

## 1. Two cases that one frequency can settle

A capacitor $C$ with a leakage conductance $G$ across it, and nothing else, has the admittance

$$Y=G+i\omega C .$$

Here $\omega=2\pi f$, and signals vary as $e^{i\omega t}$, so a capacitance has a positive imaginary admittance. The imaginary part divided by $\omega$ is $C$. One reading is enough, and the leakage does no harm.

Now remove the leakage and put a resistance $R_s$ in series. The impedance is

$$Z=R_s+\frac{1}{i\omega C}=R_s-\frac{i}{\omega C}.$$

The imaginary part of $Z$ gives $C$, and again one reading is enough.

The first case is read from the admittance, the second from the impedance. When leakage and series resistance are both present, neither reading gives $C$. The impedance still has one advantage: a series resistance adds to its real part alone. The derivation rests on this.

## 2. The circuit and the meter

Let $C$ and $G=1/R_p$ be in parallel, and the pair in series with $R_s$. The assumptions are:

- The signal is small and the bias fixed, so $G$ is the slope $dI/dV$ at that bias, not the ratio $I/V$.
- $C$ and $G$ have the same values at both frequencies.
- The elements are lumped, and there is no inductance.

The meter reports a parallel capacitance $C'$ and a dissipation factor $D'$, the ratio of the real to the imaginary part of the measured admittance:

$$Y'=\omega C'(D'+i).$$

To obtain the impedance, invert this and multiply above and below by $D'-i$. Since $(D'+i)(D'-i)=D'^2+1$,

$$Z'=\frac{1}{\omega C'(D'+i)}=\frac{D'-i}{\omega C'(1+D'^2)} .\tag{1}$$

The circuit itself has

$$Z=R_s+\frac{1}{G+i\omega C}=R_s+\frac{G-i\omega C}{G^2+\omega^2C^2}.\tag{2}$$

## 3. The correction

The imaginary parts of (1) and (2) must agree:

$$\frac{1}{\omega C'(1+D'^2)}=\frac{\omega C}{G^2+\omega^2C^2}.$$

$R_s$ has dropped out. Define $S=C'(1+D'^2)$. This is the capacitance the meter would show in series mode, because (1) then reads $\mathrm{Im}\,Z'=-1/(\omega S)$. Taking reciprocals and dividing by $\omega$,

$$S=\frac{G^2+\omega^2C^2}{\omega^2C}=C+\frac{G^2}{\omega^2C}.\tag{3}$$

Multiplication by $\omega^2$ gives

$$\omega^2S=\omega^2C+\frac{G^2}{C}.\tag{4}$$

Plotted against $\omega^2$, the quantity $\omega^2S$ is a straight line of slope $C$. Write (4) at two distinct frequencies and subtract. The intercept cancels:

$$\omega_1^2S_1-\omega_2^2S_2=(\omega_1^2-\omega_2^2)\,C .$$

The factors $4\pi^2$ cancel as well, so

$$\boxed{\,C=\frac{f_1^2C_1'(1+D_1'^2)-f_2^2C_2'(1+D_2'^2)}{f_1^2-f_2^2}\,}\tag{5}$$

Nothing was assumed small. Within this circuit, (5) holds for any $D'$ and any $GR_s$. Because $R_s$ left each equation separately, it may even differ between the two readings, provided $C$ and $G$ stay the same.

An equivalent form shows what the second reading does. Adding and subtracting $f_2^2S_1$ in the numerator,

$$C=S_1-\frac{f_2^2}{f_1^2-f_2^2}\,(S_2-S_1).\tag{6}$$

With $f_1>f_2$, the high-frequency series capacitance is the starting value, and the low-frequency reading supplies the leakage correction. If $G=0$, then $S_1=S_2=C$ and the correction vanishes.

## 4. Leakage, series resistance and a check

From (3),

$$S_2-S_1=\frac{G^2}{C}\left(\frac1{\omega_2^2}-\frac1{\omega_1^2}\right)=\frac{G^2}{C}\,\frac{\omega_1^2-\omega_2^2}{\omega_1^2\omega_2^2},$$

and therefore

$$G^2=C\,(S_2-S_1)\,\frac{\omega_1^2\omega_2^2}{\omega_1^2-\omega_2^2}.\tag{7}$$

The positive root belongs to ordinary leakage. If $S_2<S_1$ with $f_2<f_1$, no real $G$ exists: the circuit is wrong for the device, $C$ or $G$ changed between the readings, or measurement error exceeds the leakage term.

The real parts of (1) and (2) then give

$$R_s=\frac{D'}{\omega S}-\frac{G}{G^2+\omega^2C^2}.\tag{8}$$

Four readings determine three constants, so one condition is left over. If $R_s$ is taken to be constant, (8) must return the same value at both frequencies. A third frequency gives a further check, whether its point lies on the line (4).

## 5. What the uncorrected reading shows

To find $C'$ itself, invert (2):

$$Y=\frac{G+i\omega C}{1+GR_s+i\omega CR_s}.$$

Multiply above and below by the conjugate of the denominator. The imaginary part of the numerator is

$$\omega C(1+GR_s)-G\,\omega CR_s=\omega C,$$

and its real part is $G(1+GR_s)+\omega^2C^2R_s$. Hence

$$C'=\frac{C}{(1+GR_s)^2+(\omega CR_s)^2},\tag{9}$$

$$D'=\frac{G(1+GR_s)}{\omega C}+\omega CR_s .\tag{10}$$

Equation (9) has two limits. At high frequency, where $\omega CR_s\gg1+GR_s$, $C'$ falls as $1/\omega^2$. At low frequency it tends to $C/(1+GR_s)^2$, which is not $C$. The leakage and the series resistance form a voltage divider that persists down to zero frequency. Lowering the frequency therefore does not remove the error, and two parallel readings that agree may both be too low.

The two terms of (10) have a product independent of $\omega$, so their sum is least when they are equal:

$$\omega_{\min}=\frac1C\sqrt{\frac{G(1+GR_s)}{R_s}},\qquad D'_{\min}=2\sqrt{GR_s(1+GR_s)}.\tag{11}$$

If $D'_{\min}$ is already large, no choice of frequency makes the device look like a good capacitor.

## 6. Worked example

Take $C=170$ pF, $G=0.30$ mS (that is, $R_p=3333\ \Omega$) and $R_s=200\ \Omega$, read at 1.0 and 0.2 MHz. The readings below were found by integrating the circuit's differential equation in time and averaging the current in phase and in quadrature with the drive.

| $f$ (MHz) | $C'$ (pF) | $D'$ | $S$ (pF) |
|---|---|---|---|
| 1.0 | 145.394 | 0.51134 | 183.410 |
| 0.2 | 151.054 | 1.53129 | 505.254 |

The first $S$ is $145.394\,(1+0.51134^2)=183.41$ pF. Equation (5) gives

$$C=\frac{1.00\times183.410-0.04\times505.254}{1.00-0.04}=\frac{163.200}{0.96}=170.0\ \text{pF}.$$

For the leakage, $S_2-S_1=321.84$ pF, and the frequency factor in (7) is $4\pi^2\times0.04/0.96$ MHz$^2$ $=1.645\times10^{12}\ \text{s}^{-2}$. Then

$$G^2=(170\times10^{-12})(321.84\times10^{-12})(1.645\times10^{12})=9.00\times10^{-8}\ \text{S}^2,$$

so $G=0.300$ mS. At 1 MHz, (8) gives $R_s=443.7-243.7=200.0\ \Omega$. The 0.2 MHz reading gives the same value.

Relative to the true $C$, the parallel readings are low by 14.5 % at 1 MHz and 11.1 % at 0.2 MHz, yet they differ from each other by less than 4 %. The low-frequency limit of (9) is $170/1.06^2=151.3$ pF, so going below 0.2 MHz would gain almost nothing. The series readings err the other way, by $+7.9$ % and $+197$ %, as the leakage term in (3) requires.

With readings rounded to 0.1 pF and 0.001 in $D'$, (5) gives 169.95 pF, an error of 0.03 %. This depends on how the digits happen to fall: if all four rounding errors had their largest size and added, the error would be about 0.09 %.

## 7. Choosing the frequencies

Suppose each measured impedance has an error of relative size $\varepsilon$ and unknown phase. Let $X=\mathrm{Im}\,Z$. Since $S=-1/(\omega X)$, to first order $|\delta S/S|=|\delta X/X|$. The worst phase puts the whole error into $X$, so $|\delta X|\le\varepsilon|Z|$. By (1), $|Z|/|X|=\sqrt{1+D'^2}$, and thus

$$\left|\frac{\delta S}{S}\right|\le\varepsilon\sqrt{1+D'^2}.$$

With $f_0=G/(2\pi C)$, equation (4) becomes $f^2S=C(f^2+f_0^2)$. Inserting both errors in (5), with the signs that add, gives $|\delta C|/C\le\varepsilon A$, where

$$A=\frac{(f_1^2+f_0^2)\sqrt{1+D_1'^2}+(f_2^2+f_0^2)\sqrt{1+D_2'^2}}{|f_1^2-f_2^2|}.\tag{12}$$

$A$ grows without limit as $f_2\to f_1$, because the denominator vanishes. It also grows as $f_2\to0$: there $D_2'\approx f_0(1+GR_s)/f_2$, while the factor $f_2^2+f_0^2$ stays near $f_0^2$. A best lower frequency lies between.

In the example $f_0=281$ kHz. With $f_1$ held at 1 MHz, $A$ is 2.40 for $f_2=20$ kHz, 1.49 for 200 kHz and 11.7 for 900 kHz. The minimum, 1.47, lies near 154 kHz and is shallow. An impedance error of 0.1 % at each frequency then leaves at most 0.15 % in $C$ for the 200 kHz choice. This comparison assumes the same $\varepsilon$ at every frequency. If a meter is less accurate at large $D'$, its own $\varepsilon$ must be put into each term, and the best $f_2$ moves.

By (11), the least dissipation is $D'=0.504$ at 1.18 MHz, so the upper frequency is already close to the most favourable one in that respect. Least $D'$ is not least $A$, however: with $f_2=154$ kHz, (12) gives 1.37 for $f_1=1.18$ MHz and 1.24 for $f_1=2$ MHz. What argues against a higher $f_1$ is mainly the inductance error of the next section.

## 8. Where the circuit fails

**Series inductance.** A lead inductance $L$ changes $X$ to $X+\omega L$. With $X$ negative,

$$\omega^2S=\frac{\omega}{|X|-\omega L}\approx\frac{\omega}{|X|}+L\left(\frac{\omega}{|X|}\right)^2 .$$

The first term is the undisturbed value, $\omega/|X|=C(\omega^2+\gamma^2)$ with $\gamma=G/C$. Subtract the two frequencies, factor the difference of squares, and divide by $\omega_1^2-\omega_2^2$:

$$\delta C\approx LC^2(\omega_1^2+\omega_2^2+2\gamma^2).\tag{13}$$

For $L=0.5\ \mu$H the error in the example is $+0.40$ %. When $f_1$ is well above $f_2$ and $f_0$ but well below the resonance of $L$ with $C$, it grows roughly as $f_1^2$, which limits how far $f_1$ can be raised.

**Distributed resistance.** Let one electrode have total resistance $R$ from end to end and be fed at one edge, with the other electrode at one potential. With position $s$ from 0 to 1 and $Y_t=G+i\omega C$,

$$\frac{dV}{ds}=-RI,\qquad \frac{dI}{ds}=-Y_tV,\qquad I(1)=0 .$$

The solution is $V\propto\cosh\kappa(1-s)$ with $\kappa^2=RY_t$, and $I=-V'/R$. The input impedance, expanded for small $\kappa$, is

$$Z=\frac{R}{\kappa}\coth\kappa=\frac1{Y_t}+\frac R3-\frac{R^2Y_t}{45}+\dots$$

The term $R/3$ is a series resistance and cancels from (5). The next term has imaginary part $-\omega CR^2/45$, which acts as an inductance $L=-CR^2/45$ in (13). If all $200\ \Omega$ arose in this way, $R$ would be $600\ \Omega$, and the full error is $-1.0$ %.

**Dielectric loss.** A constant loss tangent $t$ adds $\omega Ct$ to $G$. With $C$ held constant, (4) becomes

$$\omega^2S=\omega^2C+\frac{G^2}{C}+2G\omega t+\omega^2Ct^2,$$

and (5) returns $C$ plus the error

$$\delta C=Ct^2+\frac{2Gt}{\omega_1+\omega_2}.$$

For $t=0.001$ this is 0.05 % of $C$. Strictly, a constant loss tangent requires $C$ to fall slowly with frequency, here by about 0.1 % between the two readings, so a single value of $C$ has a meaning only to that accuracy.

**Values that change between readings.** Let the leakage at $f_2$ be $G(1+\eta)$ with small $\eta$. The intercepts in (4) then no longer cancel; they leave $-2\eta G^2/C$, so

$$\frac{\delta C}{C}\approx-\frac{2\eta f_0^2}{f_1^2-f_2^2}.$$

In the example this is $-0.16\,\eta$. If $f_2$ is read second, a leakage that drifts upward by 1 % between the readings lowers the result by 0.16 %; in the opposite order it raises it by about as much.

## 9. Beside a real thin-oxide device

The example has the scale of a $100\times100\ \mu\text{m}^2$ MOS capacitor with an n$^+$ polysilicon gate, about 1.7 nm of SiO$_2$ and p-type silicon in accumulation. All parameters are rough typical values. One volt across the oxide is a field of 5.9 MV/cm, below the breakdown field of good thin oxide, which is roughly 10 MV/cm or more. A WKB estimate, with a barrier of 3.1 eV and an oxide mass of 0.4 electron masses, gives a tunnel current of about 2 A/cm$^2$ and a conductance of about 0.3 mS. This supports the order of magnitude of $G$. Closer agreement means little, since the estimate depends exponentially on rough inputs. For an equipotential disc contact of the same area on a thick wafer, $200\ \Omega$ of spreading resistance corresponds to about 4.5 $\Omega$ cm, an ordinary substrate. The gate feeds a nearly uniform current instead, for which $R_s=8\rho/(3\pi^2a)$ with $\rho$ the resistivity and $a$ the disc radius, and the figure becomes 4.2 $\Omega$ cm. Such resistance is partly distributed, so real devices break the lumped assumption. The edge-fed model above overstates the effect for a substrate. Under a gate on a thick wafer the potential is much more uniform than along an edge-fed electrode, and for a purely ohmic substrate the error in $C$ from this cause is nearer 0.1 % than 1 %.

If the estimated tunnel current crosses the substrate as an ordinary ohmic current, it drops a few tens of millivolts across $R_s$. At fixed bias and constant $R_s$ this is the same for both frequencies and does not disturb (5). If $R_s$ changes between the readings, the voltage on the device changes too, and with it $G$. In either case the drop shifts the voltage axis of a capacitance-voltage curve.

For this polarity the ohmic picture is doubtful. The tunnelling electrons enter p-type silicon as minority carriers and leave the region under the gate largely by diffusion. The diffusion time over the gate radius is about 1 $\mu$s, comparable to the signal periods, and the injected density can reach a third to a half of the doping. The leakage then does not see the same series resistance as the charging current, and the difference depends on frequency. The dc drop is smaller than the ohmic estimate, and simple drift-diffusion models give errors in (5) from below 0.1 % to about 2 %, depending on lifetime, geometry and injection level. The circuit of section 2 does not contain this effect.

The corrected 170 pF is the capacitance of the device, not of the oxide. With a relative permittivity of 3.9, the oxide alone would have 203 pF. The difference corresponds to a silicon layer (relative permittivity 11.7) in series,

$$d=\varepsilon_{\rm Si}\,\text{area}\left(\frac1C-\frac1{C_{\rm ox}}\right)\approx1.0\ \text{nm}.$$

A triangular-well estimate puts the accumulated holes at a mean distance $z\approx1.35$ nm from the interface. The voltage across this layer is proportional to $Qz$, where $Q$ is the accumulated charge, and in the triangular well $z$ falls as $Q^{-1/3}$. A small change of charge therefore sees the thickness $d(Qz)/dQ=2z/3\approx0.9$ nm. This is of the same order as the layer implied by $C$. The estimate is a low one, because it keeps the full surface field throughout the layer, whereas the holes screen it. A self-consistent effective-mass solution at 300 K with a hard wall at the oxide gives about 1.5 nm, which would put $C$ near 157 pF. The charge layer inside the gate, left out here, would also add to it. A real device of these dimensions may therefore have a capacitance below 170 pF, by an amount that depends on details these models leave out. Reading 170 pF as pure oxide would give $1.7\times203/170=2.0$ nm instead of 1.7 nm. That 20 % error in thickness is larger than any of the circuit errors estimated in section 8, and a separate model of the silicon is needed to remove it. The numerical output lists the remaining inputs of these estimates.

## Numbers as computed

```
Input C = 170.0 pF, G = 0.30 mS, Rs = 200 ohm
Parallel resistance 1/G = 3333 ohm; G*Rs = 0.060
Frequencies f1 = 1.0 MHz, f2 = 0.2 MHz
w*C*Rs at f1, f2 = 0.2136, 0.0427
Reading at f1: C' = 145.394 pF, D' = 0.51134
Reading at f2: C' = 151.054 pF, D' = 1.53129
Parallel-mode error at f1, f2 = -14.47, -11.14 %
Series-mode S at f1, f2 = 183.410, 505.254 pF
Series-mode error at f1, f2 = 7.89, 197.21 %
f^2*S at f1, f2 = 183.4102, 20.2102 MHz^2 pF
f1^2 - f2^2 = 0.96 MHz^2
Recovered C = 170.000 pF
Recovered G = 0.3000 mS
Recovered Rs from f1, f2 = 200.00, 200.00 ohm
Rounded readings: 145.4 pF, 0.511; 151.1 pF, 1.531
C from rounded readings = 169.95 pF
Least dissipation D' = 0.504 at 1.181 MHz
Corner frequency f0 = G/(2 pi C) = 280.9 kHz
Error gain A for f2 = 200 kHz: 1.489
Error gain A for f2 = 900 kHz: 11.66
Error gain A for f2 = 20 kHz: 2.396
Best f2 = 154 kHz with A = 1.473
C error for 0.1 % impedance error = 0.149 %
Inductance 0.5 uH: C error = 0.403 %
All Rs distributed (R = 600 ohm): C error = -1.043 %
Loss tangent 0.001: C error = 0.0469 %
Gate side = 100 um, area = 1.0e-04 cm2
Oxide thickness = 1.7 nm, oxide voltage = 1.0 V
Oxide field = 5.88 MV/cm
WKB inputs: barrier 3.1 eV, oxide mass 0.4 m0, Fermi level 0.06 eV
WKB supply mass = 2.05 m0, T = 300 K
WKB tunnel current density = 2.13 A/cm2
WKB conductance of the device = 0.32 mS
Bias lost across Rs = 43 mV
Substrate resistivity implied by Rs = 4.5 ohm cm
Oxide capacitance = 203.1 pF; C/C_ox = 0.837
Capacitance per area C/area = 1.70 uF/cm2
Silicon layer thickness implied by C = 0.99 nm
Triangular-well estimate (mass 0.3 m0) = 0.90 nm
```
